# Uniform background and periodic images in the electric-field gradient at a nucleus: test program

```python
"""
Result under test: a uniform neutralising background has no direct traceless
electric-field gradient (EFG) in the periodic (or spherical) convention, while
the periodic images of a charge q do have one in a general non-cubic cell.
phi: potential; V_ij = d_i d_j phi; T_ij = V_ij - delta_ij * trace(V) / 3.
a, c: tetragonal cell edges; Omega: cell volume; background density = -q/Omega.
Lattice routines return T for q = 1 in Gaussian form, unit 1/length^3.
Electronic amplification: EFG at nucleus = (1 - gamma) * external EFG.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.special import erf, erfc
from pyscf import gto, scf, dft

pi = np.pi
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
COULOMB = const.e / (4 * pi * const.epsilon_0) * 1e10   # V angstrom
AU_EFG = HARTREE / BOHR**2                              # V/angstrom^2


def integer_grid(nx, ny, nz):
    axes = [np.arange(-n, n + 1) for n in (nx, ny, nz)]
    return np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)


def ewald_setup(lattice):
    volume = abs(np.linalg.det(lattice))
    eta = np.sqrt(pi) / volume**(1 / 3)
    n = integer_grid(7, 7, 7)
    n = n[np.any(n != 0, axis=1)]
    return volume, eta, n @ lattice, n @ (2 * pi * np.linalg.inv(lattice).T)


def image_tensor(lattice, r=(0., 0., 0.)):
    """Traceless EFG at r of all charges but the one at the origin."""
    r = np.array(r, float)
    volume, eta, R, G = ewald_setup(lattice)
    distance = np.linalg.norm(r)
    s = r - R
    if distance > 0:
        s = np.vstack([s, r])
    d = np.linalg.norm(s, axis=1)
    w = (3 * erfc(eta * d) / d**3 + 2 * eta / np.sqrt(pi)
         * np.exp(-(eta * d)**2) * (3 / d**2 + 2 * eta**2))
    T = np.einsum("n,ni,nj->ij", w / d**2, s, s) - np.eye(3) * w.sum() / 3
    g2 = np.sum(G**2, axis=1)
    w = 4 * pi / volume * np.exp(-g2 / (4 * eta**2)) * np.cos(G @ r)
    T -= np.einsum("n,ni,nj->ij", w / g2, G, G) - np.eye(3) * w.sum() / 3
    if distance > 0:
        T -= (3 * np.outer(r, r) / distance**2 - np.eye(3)) / distance**3
    return T


def image_potential(lattice, r):
    """Periodic potential at r minus the bare 1/r of the origin charge."""
    volume, eta, R, G = ewald_setup(lattice)
    d = np.linalg.norm(r - R, axis=1)
    x = np.linalg.norm(r)
    own = 2 * eta / np.sqrt(pi) if x == 0 else erf(eta * x) / x
    g2 = np.sum(G**2, axis=1)
    wave = np.sum(np.exp(-g2 / (4 * eta**2)) * np.cos(G @ r) / g2)
    return (np.sum(erfc(eta * d) / d) - own + 4 * pi / volume * wave
            - pi / (eta**2 * volume))


def tetragonal(a, c):
    return np.diag([a, a, c]).astype(float)


def point_sum(a, c, nxy, nz, taper=None):
    n = integer_grid(nxy, nxy, nz)
    R = n[np.any(n != 0, axis=1)] * np.array([a, a, c])
    d = np.linalg.norm(R, axis=1)
    weight = 1.0 if taper is None else np.exp(-(d / taper)**8)
    return np.sum(weight * (3 * R[:, 2]**2 - d**2) / d**5)


def block_background(a, c, nxy, nz):
    """Traceless V_zz at the centre of a block of density -1/Omega."""
    A, C = (nxy + 0.5) * a, (nz + 0.5) * c
    solid_angle = 8 * np.arctan(A * A / (C * np.sqrt(2 * A * A + C * C)))
    return (solid_angle - 4 * pi / 3) / (a * a * c)


def p4_sum(a, c):
    n = integer_grid(25, 25, 25)
    R = n[np.any(n != 0, axis=1)] * np.array([a, a, c])
    d = np.linalg.norm(R, axis=1)
    u = (R[:, 2] / d)**2
    return np.sum((35 * u**2 - 30 * u + 3) / (8 * d**5))


# ---- electrostatics of the example cell ----
a, c = 8.0, 12.0
volume = a * a * c
cell = tetragonal(a, c)
T = image_tensor(cell)
Tzz = T[2, 2]
scale = 4 * pi / volume

# uniform sphere, off-centre point: V_ij from the surface integral, density 1
x, wx = np.polynomial.legendre.leggauss(60)
angle = np.arange(120) * 2 * pi / 120
sine = np.sqrt(1 - x**2)
normal = np.stack([np.outer(sine, np.cos(angle)), np.outer(sine, np.sin(angle)),
                   np.outer(x, np.ones(120))], -1).reshape(-1, 3)
weights = np.repeat(wx, 120) * 2 * pi / 120
sep = np.array([0.2, 0.1, 0.4]) - normal
dist = np.linalg.norm(sep, axis=1)
sphere = np.einsum("n,ni,nj->ij", weights / dist**3, sep, normal)
assert np.allclose(sphere, -4 * pi / 3 * np.eye(3), atol=1e-7)
sphere_traceless = np.abs(sphere - np.eye(3) * np.trace(sphere) / 3).max()

# concentric spheres with a smooth edge: the background drops out
sphere_images = point_sum(a, c, 32, 22, taper=20 * a)
assert abs(sphere_images - Tzz) < 1e-4 * scale

# flat and tall blocks: each share depends on shape, their total does not
blocks = {}
for name, nxy, nz in (("flat", 60, 12), ("tall", 15, 60)):
    blocks[name] = (point_sum(a, c, nxy, nz), block_background(a, c, nxy, nz))
    assert abs(sum(blocks[name]) - Tzz) < 1e-3 * scale
assert abs(blocks["flat"][1] - blocks["tall"][1]) > 0.3 * scale

# curvature of the potential: traceless part plus isotropic part
h = 0.02
centre = image_potential(cell, np.zeros(3))
curvature = np.array([(image_potential(cell, h * e) + image_potential(cell, -h * e)
                       - 2 * centre) / h**2 for e in np.eye(3)])
assert np.allclose(curvature, np.diag(T) + scale / 3, atol=1e-3 * scale)

# layer-by-layer formula
beta = (mp.zeta(1.5, 0.25) - mp.zeta(1.5, 0.75)) / 8
square_sum = float(4 * mp.zeta(1.5) * beta)


def layer_formula(a, c):
    n = integer_grid(8, 8, 0)
    g = 2 * pi / a * np.linalg.norm(n[np.any(n != 0, axis=1)], axis=1)
    corrugation = 4 * pi / a**2 * np.sum(g / np.expm1(g * c))
    return -square_sum / a**3, 8 * pi / (3 * a * a * c), corrugation


ratios = (1.0, 1.1, 1.25, 1.5, 2.0)
scan = [image_tensor(tetragonal(a, a * t))[2, 2] for t in ratios]
for t, value in zip(ratios, scan):
    assert abs(sum(layer_formula(a, a * t)) - value) < 1e-7
assert abs(scan[0]) < 1e-10 and abs(scan[3]) > 1e-3

# body-centred tetragonal with c/a = sqrt(2) is a hidden fcc lattice
cc = a * np.sqrt(2)
hidden = np.array([[-a, a, cc], [a, -a, cc], [a, a, -cc]]) / 2
assert np.abs(image_tensor(hidden)).max() < 1e-10

# cubic cell, nucleus displaced from the charge
cube, shift = 10.0, 1.0
off_site = image_tensor(tetragonal(cube, cube), (0, 0, shift))[2, 2]
off_site_law = 12 * shift**2 * p4_sum(cube, cube)
assert abs(off_site / off_site_law - 1) < 0.03
double = image_tensor(tetragonal(2 * a, 2 * c))[2, 2]
assert abs(double * 8 / Tzz - 1) < 1e-8


# ---- electronic response ----
def efg_operator(mol):
    """Matrix of (3 z^2 - r^2)/r^5 about the origin."""
    n = mol.nao
    with mol.with_rinv_origin((0., 0., 0.)):
        m = (mol.intor("int1e_ipiprinv", 9) + mol.intor("int1e_iprinvip", 9))
    m = m.reshape(3, 3, n, n)
    m = m + m.transpose(0, 1, 3, 2)
    return m[2, 2] - (m[0, 0] + m[1, 1] + m[2, 2]) / 3


def run(mol, extra, eri, guess=None, functional=None):
    mf = scf.RHF(mol) if functional is None else dft.RKS(mol, xc=functional)
    core = scf.hf.get_hcore(mol) + extra
    mf.get_hcore = lambda *args: core
    mf._eri = eri
    mf.verbose = 0
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-10, 1e-6, 80
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf.make_rdm1()


def mean(operator, density):
    return float(np.einsum("ij,ji->", operator, density))


# operator check on one Gaussian p_z function against its radial integral
alpha = 0.7
probe = gto.M(atom="H 0 0 0", basis={"H": [[1, [alpha, 1.0]]]}, charge=-1, verbose=0)
inverse_cube = (1 / (4 * alpha)) / (3 * np.sqrt(pi) / (8 * (2 * alpha)**2.5))
assert abs(efg_operator(probe)[2, 2] - 0.8 * inverse_cube) < 1e-8

basis = ([[0, [0.2 * 2.6**k, 1.0]] for k in range(13)]
         + [[1, [0.12 * 2.4**k, 1.0]] for k in range(10)]
         + [[2, [0.25 * 2.6**k, 1.0]] for k in range(7)]
         + [[3, [0.5 * 2.6**k, 1.0]] for k in range(3)])
ion = gto.M(atom="Na 0 0 0", basis={"Na": basis}, charge=1, verbose=0)
eri = ion.intor("int2e", aosym="s8")
D = efg_operator(ion)
rr = ion.intor("int1e_rr", 9).reshape(3, 3, ion.nao, ion.nao)
r2 = rr[0, 0] + rr[1, 1] + rr[2, 2]
quad = 3 * rr[2, 2] - r2
free = run(ion, 0 * D, eri)
free_efg = -mean(D, free)
assert abs(free_efg) < 1e-5

field = 3e-3                                   # external V_zz, atomic units


def amplification(functional, guess):
    plus, minus = [mean(D, run(ion, -s * field * quad / 4, eri, guess, functional))
                   for s in (1, -1)]
    return 1 - (plus - minus) / (2 * field)


amp_hf = amplification(None, free)
amp_pbe = amplification("pbe,pbe", free)
strength = 1e-4                                # nuclear-quadrupole perturbation
plus, minus = [mean(quad, run(ion, s * strength * D, eri, free)) for s in (1, -1)]
amp_interchange = 1 + (plus - minus) / (8 * strength)
assert abs(amp_interchange / amp_hf - 1) < 3e-3

# quadratic part of the image potential, isotropic term included, acting on the ion
T_au = Tzz * BOHR**3
volume_au = volume / BOHR**3
isotropic = 2 * pi / (3 * volume_au)
only_iso = run(ion, -isotropic * r2, eri, free)
iso_efg = -mean(D, only_iso)
assert abs(iso_efg) < 1e-5
dressed = run(ion, -T_au * quad / 4 - isotropic * r2, eri, free)
total_au = T_au - mean(D, dressed)
assert abs(total_au / (amp_hf * T_au) - 1) < 0.05
theta = -mean(quad, dressed) / 2
quadrupole_images = 12 * theta * p4_sum(a / BOHR, c / BOHR)

# indirect effect: OH- in a positive background sphere centred on oxygen
bond = 0.97
oh = gto.M(atom=f"O 0 0 0; H 0 0 {bond}", basis="aug-cc-pvdz", charge=-1, verbose=0)
oh_eri = oh.intor("int2e", aosym="s8")
oh_D = efg_operator(oh)
oh_free = run(oh, 0 * oh_D, oh_eri)
oh_sphere = run(oh, isotropic * oh.intor("int1e_r2"), oh_eri, oh_free)
proton = 2 / (bond / BOHR)**3
oh_efg = [proton - mean(oh_D, p) for p in (oh_free, oh_sphere)]
assert abs(oh_efg[1] - oh_efg[0]) > 1e-5

moment_barn = 0.1
total = total_au * AU_EFG
coupling = const.e * moment_barn * 1e-28 * total * 1e20 / const.h

print(f"cell edges a, c: {a:.1f}, {c:.1f} angstrom; charge +1 e")
print(f"cell volume: {volume:.1f} angstrom^3")
print(f"Coulomb constant e/(4 pi eps0): {COULOMB:.4f} V angstrom")
print(f"largest traceless element, off-centre sphere, density 1: {sphere_traceless:.1e}")
print(f"image T_zz, Ewald: {Tzz * COULOMB:.5f} V/angstrom^2")
print(f"image T_xx, Ewald: {T[0, 0] * COULOMB:.5f} V/angstrom^2")
print(f"image T_zz in units q/a^3: {Tzz * a**3:.4f}")
print(f"isotropic part of each V_ii: {scale / 3 * COULOMB:.5f} V/angstrom^2")
print(f"smooth sphere, images: {sphere_images * COULOMB:.5f} V/angstrom^2")
for name, (points, back) in blocks.items():
    print(f"{name} block, images: {points * COULOMB:.5f} V/angstrom^2")
    print(f"{name} block, background: {back * COULOMB:.5f} V/angstrom^2")
    print(f"{name} block, total: {(points + back) * COULOMB:.5f} V/angstrom^2")
print(f"square-lattice sum S: {square_sum:.5f}")
for name, part in zip(("own layer", "smooth term", "other layers"), layer_formula(a, c)):
    print(f"layer formula, {name}: {part * COULOMB:.5f} V/angstrom^2")
for t, value in zip(ratios, scan):
    print(f"T_zz at a = 8 angstrom, c/a = {t:.2f}: {value * COULOMB + 0.0:.5f} V/angstrom^2")
print(f"T_zz with both edges doubled: {double * COULOMB:.5f} V/angstrom^2")
print(f"cubic cell {cube:.0f} angstrom, nucleus {shift:.0f} angstrom off: "
      f"{off_site * COULOMB:.5f} V/angstrom^2")
print(f"same from the d^2 law: {off_site_law * COULOMB:.5f} V/angstrom^2")
print(f"free Na+ EFG, Hartree-Fock: {abs(free_efg) * AU_EFG:.1e} V/angstrom^2")
print(f"Na+ EFG, isotropic term only: {abs(iso_efg) * AU_EFG:.1e} V/angstrom^2")
print(f"Na+ amplification 1-gamma, Hartree-Fock: {amp_hf:.3f}")
print(f"same by interchange theorem: {amp_interchange:.3f}")
print(f"Na+ amplification 1-gamma, PBE: {amp_pbe:.3f}")
print(f"linear estimate at Na nucleus: {amp_hf * Tzz * COULOMB:.4f} V/angstrom^2")
print(f"quadratic image potential, at Na nucleus: {total:.4f} V/angstrom^2")
print(f"same in SI: {total * 1e20:.3e} V/m^2")
print(f"bare EFG of induced image quadrupoles: {quadrupole_images * AU_EFG:.1e} V/angstrom^2")
print(f"chosen nuclear quadrupole moment: {moment_barn:.1f} barn")
print(f"spurious quadrupole coupling eQV/h: {coupling / 1e3:.1f} kHz")
print(f"OH- bond length: {bond:.2f} angstrom")
print(f"OH- EFG at O, no background: {oh_efg[0] * AU_EFG:.4f} V/angstrom^2")
print(f"OH- EFG at O, background sphere: {oh_efg[1] * AU_EFG:.4f} V/angstrom^2")
print(f"indirect change: {(oh_efg[1] - oh_efg[0]) * AU_EFG:.4f} V/angstrom^2")
print("no test failed")
```

Running it gives:

```
cell edges a, c: 8.0, 12.0 angstrom; charge +1 e
cell volume: 768.0 angstrom^3
Coulomb constant e/(4 pi eps0): 14.3996 V angstrom
largest traceless element, off-centre sphere, density 1: 5.8e-14
image T_zz, Ewald: -0.09625 V/angstrom^2
image T_xx, Ewald: 0.04813 V/angstrom^2
image T_zz in units q/a^3: -3.4223
isotropic part of each V_ii: 0.07854 V/angstrom^2
smooth sphere, images: -0.09625 V/angstrom^2
flat block, images: -0.19006 V/angstrom^2
flat block, background: 0.09381 V/angstrom^2
flat block, total: -0.09625 V/angstrom^2
tall block, images: -0.02197 V/angstrom^2
tall block, background: -0.07429 V/angstrom^2
tall block, total: -0.09625 V/angstrom^2
square-lattice sum S: 9.03362
layer formula, own layer: -0.25406 V/angstrom^2
layer formula, smooth term: 0.15708 V/angstrom^2
layer formula, other layers: 0.00074 V/angstrom^2
T_zz at a = 8 angstrom, c/a = 1.00: -0.00000 V/angstrom^2
T_zz at a = 8 angstrom, c/a = 1.10: -0.03027 V/angstrom^2
T_zz at a = 8 angstrom, c/a = 1.25: -0.06193 V/angstrom^2
T_zz at a = 8 angstrom, c/a = 1.50: -0.09625 V/angstrom^2
T_zz at a = 8 angstrom, c/a = 2.00: -0.13623 V/angstrom^2
T_zz with both edges doubled: -0.01203 V/angstrom^2
cubic cell 10 angstrom, nucleus 1 angstrom off: 0.00540 V/angstrom^2
same from the d^2 law: 0.00537 V/angstrom^2
free Na+ EFG, Hartree-Fock: 1.5e-12 V/angstrom^2
Na+ EFG, isotropic term only: 4.3e-12 V/angstrom^2
Na+ amplification 1-gamma, Hartree-Fock: 6.067
same by interchange theorem: 6.067
Na+ amplification 1-gamma, PBE: 6.432
linear estimate at Na nucleus: -0.5840 V/angstrom^2
quadratic image potential, at Na nucleus: -0.5845 V/angstrom^2
same in SI: -5.845e+19 V/m^2
bare EFG of induced image quadrupoles: 2.1e-06 V/angstrom^2
chosen nuclear quadrupole moment: 0.1 barn
spurious quadrupole coupling eQV/h: -141.3 kHz
OH- bond length: 0.97 angstrom
OH- EFG at O, no background: 161.6222 V/angstrom^2
OH- EFG at O, background sphere: 162.5426 V/angstrom^2
indirect change: 0.9204 V/angstrom^2
no test failed
```
